\section*{Diagonal Fock elements of localized orbitals do not give MP2}

\section{The decision in a local MP2 calculation}

After localizing the occupied orbitals, a local MP2 calculation can account for the coupling between the pair amplitudes or, as a shortcut, evaluate each amplitude from a closed formula. The second choice is cheap: take the canonical MP2 expression and replace the orbital energies by the diagonal Fock elements of the localized orbitals. For a chain of six H$_2$ molecules treated below, this choice shifts the correlation energy by $0.70$ millihartree (mE$_\mathrm{h}$), although every pair and every virtual orbital is kept. No tightening of pair or domain thresholds can remove this shift, because it does not come from truncation.

The setting is a closed-shell restricted Hartree--Fock reference with real orbitals. Indices $i,j,k$ denote localized occupied orbitals, $p,q$ canonical occupied orbitals with energies $\varepsilon_p$, and $a,b$ canonical virtual orbitals with energies $\varepsilon_a$. The occupied Fock block is $f_{ij}$, and $K_{ij}^{ab}=(ia|jb)$. The canonical MP2 energy is
\begin{equation}
E_{\rm MP2}=-\sum_{pqab}\frac{(2K_{pq}^{ab}-K_{pq}^{ba})K_{pq}^{ab}}
{\varepsilon_a+\varepsilon_b-\varepsilon_p-\varepsilon_q}.
\label{canonical}
\end{equation}
The closed formula in question is
\begin{equation}
E_{\rm diag}=-\sum_{ijab}\frac{(2K_{ij}^{ab}-K_{ij}^{ba})K_{ij}^{ab}}{D_{ij}^{ab}},
\qquad D_{ij}^{ab}=\varepsilon_a+\varepsilon_b-f_{ii}-f_{jj}.
\label{diag}
\end{equation}

\section{A counter-example with two bonds}

Take two equivalent bond orbitals 1 and 2 and a single virtual orbital $a$, with
\begin{equation}
f=\begin{pmatrix}\alpha&\beta\\ \beta&\alpha\end{pmatrix},\qquad
K_{ij}^{aa}=\kappa\,\delta_{ij}.
\end{equation}
With one virtual orbital, $2K^{aa}-K^{aa}=K^{aa}$. Both nonzero terms of \eqref{diag} have the denominator $\Delta=2\varepsilon_a-2\alpha$, so
\begin{equation}
E_{\rm diag}=-\frac{2\kappa^2}{\Delta}.
\end{equation}

The canonical orbitals are $g=(1+2)/\sqrt2$ and $u=(1-2)/\sqrt2$, with energies $\alpha+\beta$ and $\alpha-\beta$. Their integrals follow from linearity:
\begin{align}
K_{gg}&=\tfrac12(K_{11}+K_{22}+2K_{12})=\kappa,\\
K_{uu}&=\tfrac12(K_{11}+K_{22}-2K_{12})=\kappa,\\
K_{gu}&=\tfrac12(K_{11}-K_{12}+K_{21}-K_{22})=0.
\end{align}
Equation \eqref{canonical} therefore gives
\begin{equation}
E_{\rm MP2}=-\kappa^2\left[\frac1{\Delta-2\beta}+\frac1{\Delta+2\beta}\right]
=-\frac{2\kappa^2\Delta}{\Delta^2-4\beta^2},
\qquad
\frac{E_{\rm MP2}}{E_{\rm diag}}=\frac{1}{1-4\beta^2/\Delta^2}.
\label{ratio}
\end{equation}

For $\alpha=-0.5$, $\beta=-0.1$, $\varepsilon_a=0.2$ and $\kappa=0.1$ hartree, $\Delta=0.4+1.0=1.4$ hartree. Then
\begin{align}
E_{\rm diag}&=-0.02/1.4=-0.014286\ \text{hartree},\\
E_{\rm MP2}&=-0.01\,(1/1.6+1/1.2)=-0.014583\ \text{hartree}.
\end{align}
The ratio is $1.0208$. The integrals were transformed correctly and nothing was truncated; the whole difference comes from $\beta$. The diagonal elements are averages of the canonical energies, but the average of two reciprocals is not the reciprocal of the average.

\section{MP2 in localized orbitals}

The general statement has two parts. First, the MP2 amplitudes in localized orbitals obey linear equations containing the whole matrix $f$, not only its diagonal. Second, $E_{\rm diag}$ is the second-order energy of a different partition of the Hamiltonian, and the missing coupling appears in that partition at third and higher orders.

Write \eqref{canonical} as an amplitude equation and an energy:
\begin{equation}
K_{pq}^{ab}+(\varepsilon_a+\varepsilon_b-\varepsilon_p-\varepsilon_q)t_{pq}^{ab}=0,
\qquad E_{\rm MP2}=\sum_{pqab}(2K_{pq}^{ab}-K_{pq}^{ba})t_{pq}^{ab}.
\end{equation}
Let the localized orbitals be $\phi_i=\sum_p\phi_pU_{pi}$ with $U$ orthogonal. Then
\begin{equation}
K_{ij}^{ab}=\sum_{pq}U_{pi}U_{qj}K_{pq}^{ab},\quad
t_{ij}^{ab}=\sum_{pq}U_{pi}U_{qj}t_{pq}^{ab},\quad
f_{ik}=\sum_pU_{pi}\varepsilon_pU_{pk}.
\end{equation}
Multiply the amplitude equation by $U_{pi}U_{qj}$ and sum over $p,q$. In the term with $\varepsilon_p$, insert the inverse relation $t_{pq}^{ab}=\sum_{kl}U_{pk}U_{ql}t_{kl}^{ab}$:
\begin{equation}
\sum_{pq}U_{pi}\varepsilon_pU_{qj}t_{pq}^{ab}
=\sum_{kl}\Big(\sum_pU_{pi}\varepsilon_pU_{pk}\Big)\Big(\sum_qU_{qj}U_{ql}\Big)t_{kl}^{ab}
=\sum_kf_{ik}t_{kj}^{ab}.
\end{equation}
The term with $\varepsilon_q$ is treated in the same way, and the result is
\begin{equation}
K_{ij}^{ab}+(\varepsilon_a+\varepsilon_b)t_{ij}^{ab}
-\sum_k\left(f_{ik}t_{kj}^{ab}+f_{kj}t_{ik}^{ab}\right)=0.
\label{amp}
\end{equation}
The energy keeps its form, because a sum of products over both occupied indices is unchanged by an orthogonal rotation:
\begin{equation}
E_{\rm MP2}=\langle K,t\rangle,\qquad
\langle s,t\rangle=\sum_{ijab}(2s_{ij}^{ab}-s_{ij}^{ba})t_{ij}^{ab}.
\label{energy}
\end{equation}

Write \eqref{amp} as $K+At=0$ with $A=D+X$. Here $D$ multiplies by $D_{ij}^{ab}$, and $X$ contains the coupling:
\begin{equation}
(Xt)_{ij}^{ab}=-\sum_{k\ne i}f_{ik}t_{kj}^{ab}-\sum_{k\ne j}f_{kj}t_{ik}^{ab}.
\end{equation}
Equation \eqref{diag} results from deleting $X$. If $f$ is diagonal, as for canonical orbitals or for any rotation among degenerate ones, $X=0$ and nothing is lost. Otherwise, subtracting $Dt^{(0)}=-K$ from $Dt=-K-Xt$ gives
\begin{equation}
E_{\rm MP2}-E_{\rm diag}=-\langle K,D^{-1}Xt\rangle .
\end{equation}
This can vanish by cancellation for particular integrals, but \eqref{ratio} shows that it does not vanish in general.

\section{Where the coupling enters in Kapuy's partition}

Solving $Dt=-K-Xt$ by iteration produces the contributions
\begin{equation}
t^{(0)}=-D^{-1}K,\qquad t^{(n+1)}=-D^{-1}Xt^{(n)},\qquad
e_n=\langle K,t^{(n)}\rangle .
\label{series}
\end{equation}
Thus $e_0=E_{\rm diag}$, and $e_n$ contains $n$ insertions of the off-diagonal Fock matrix. To find the perturbation order of $e_n$, divide the Hamiltonian as
\begin{equation}
H=H_0+F_{\rm off}+W,\qquad W=H-F,
\end{equation}
where $F$ is the full Fock operator, $H_0$ its diagonal part in the localized basis and $F_{\rm off}$ the rest. Kapuy's perturbation is $V=F_{\rm off}+W$.

Brillouin's theorem removes the occupied--virtual block of $F$, and the canonical virtuals have no mutual coupling. Hence $F_{\rm off}$ consists of terms $f_{ik}a_i^\dagger a_k$ with $i\ne k$ both occupied. Acting on the reference determinant $|0\rangle$, such a term would fill an orbital that is already occupied, so $F_{\rm off}|0\rangle=0$. On a determinant with a hole it moves the hole:
\begin{equation}
a_i^\dagger a_k\,a_i|0\rangle=-a_i^\dagger a_i\,a_k|0\rangle=-a_k|0\rangle .
\end{equation}
The minus sign is the one in $X$, so $F_{\rm off}$ acts on the doubles amplitudes as $X$.

With the corrections $\psi_n$ orthogonal to $|0\rangle$, Rayleigh--Schr\"odinger theory gives, in the space orthogonal to $|0\rangle$,
\begin{equation}
(E_0-H_0)\psi_n=V\psi_{n-1}-\sum_{k=1}^{n-1}E_k\psi_{n-k},
\qquad E_n=\langle0|V|\psi_{n-1}\rangle .
\end{equation}
Count powers of $W$. Since $F_{\rm off}|0\rangle=0$, every $\psi_n$ with $n\ge1$ and every $E_k$ with $k\ge1$ is at least linear in $W$. The products $E_k\psi_{n-k}$ are then at least quadratic. The part of $\psi_n$ linear in $W$ therefore obeys
\begin{equation}
(E_0-H_0)\psi_1=W|0\rangle,\qquad
(E_0-H_0)\psi_n=F_{\rm off}\psi_{n-1}\quad(n\ge2).
\end{equation}
Brillouin's theorem leaves only double excitations in $W|0\rangle$ outside the reference, and $E_0-H_0=-D$ on them. These are the recursions \eqref{series}: the linear part of $\psi_{n+1}$ has the amplitudes $t^{(n)}$.

It remains to check the spin sum in the energy. An opposite-spin double has matrix element $K_{ij}^{ab}$ and amplitude $t_{ij}^{ab}$; a same-spin double has the antisymmetrized quantities. Two spins and a factor $\tfrac14$ for unrestricted sums give
\begin{equation}
\sum K_{ij}^{ab}t_{ij}^{ab}
+\tfrac12\sum(K_{ij}^{ab}-K_{ij}^{ba})(t_{ij}^{ab}-t_{ij}^{ba})
=\sum(2K_{ij}^{ab}-K_{ij}^{ba})t_{ij}^{ab}=\langle K,t\rangle .
\label{spin}
\end{equation}
Hence $e_n$ is the part of order $n+2$ that is quadratic in $W$. At second order it is the whole energy. The full third and fourth orders also contain higher powers of $W$, which do not belong to MP2. Adding the higher orders of this partition recovers MP2 only if the terms $e_n$ are selected. The numerical check extracts $e_0$, $e_1$ and $e_2$ from a determinant-space calculation for three H$_2$ molecules and finds agreement with \eqref{series}.

\section{Signs and convergence}

Equation \eqref{spin} shows that $\langle s,s\rangle$ is a sum of squares, so it is a valid inner product. Both $D$ and $X$ are symmetric in it, since $f$ is symmetric and neither operator distinguishes $a$ from $b$. The eigenvalues of $A$ are $\varepsilon_a+\varepsilon_b-\varepsilon_p-\varepsilon_q$, positive when every virtual level lies above every occupied level, as assumed here. Its diagonal elements $D_{ij}^{ab}$ are then positive too. Define
\begin{equation}
B=-D^{-1/2}XD^{-1/2},\qquad u=D^{-1/2}K,\qquad e_n=-\langle u,B^nu\rangle .
\end{equation}
For even $n$, $e_n=-\langle B^{n/2}u,B^{n/2}u\rangle\le0$. For odd $n$ the sign is open.

Because $1-B=D^{-1/2}AD^{-1/2}$ is positive, $E_{\rm MP2}=-\langle u,(1-B)^{-1}u\rangle$. The finite geometric sum then gives
\begin{equation}
\sum_{n=0}^{N}e_n-E_{\rm MP2}=\langle u,B^{N+1}(1-B)^{-1}u\rangle .
\end{equation}
For odd $N$, half of the even power $B^{N+1}$ can be moved to each side, and the result is non-negative. A partial sum ending with an odd number of insertions is thus an upper bound to the MP2 energy, whether or not the series converges. $E_{\rm diag}$ itself, with $N=0$, has no such guarantee.

The series converges for arbitrary integrals if and only if all eigenvalues of $B$ lie between $-1$ and $1$. The upper limit is already assured. The lower one requires $D-X$ to be positive. Changing the sign of $X$ replaces $f$ by $\tilde f=2\,\mathrm{diag}(f)-f$, whose off-diagonal signs are reversed. The smallest eigenvalue of $D-X$ is therefore $2\varepsilon_{\rm L}-2\tilde f_{\max}$, where $\varepsilon_{\rm L}$ is the lowest virtual energy and $\tilde f_{\max}$ the largest eigenvalue of $\tilde f$. The condition is
\begin{equation}
\tilde f_{\max}<\varepsilon_{\rm L}.
\label{criterion}
\end{equation}

A ring of three equivalent orbitals shows a failure. Let $f_{ii}=-0.5$, $f_{ij}=-0.4$, $\varepsilon_a=0.1$ hartree and $K_{ij}^{aa}=0.1\,\delta_{ij}$ hartree. The occupied energies are $-1.3$, $-0.1$ and $-0.1$ hartree, all below the virtual level. Reversing the coupling gives $\tilde f_{\max}=-0.5+0.8=0.3$ hartree, which violates \eqref{criterion}. Since $K$ is proportional to the unit matrix, it is the same in canonical orbitals, and
\begin{equation}
E_{\rm MP2}=-0.01\left(\frac1{2.8}+\frac2{0.4}\right)=-0.05357\ \text{hartree}.
\end{equation}
MP2 is finite, yet the series diverges. Here $D=1.2$ hartree for every pair, and on the canonical pair $(p,p)$ the operator $B$ has the eigenvalue $2(\varepsilon_p-f_{ii})/D$, which is $-4/3$ once and $2/3$ twice. Hence $e_n=-(0.01/1.2)\,[(-4/3)^n+2(2/3)^n]$ hartree: $e_0=-25$ mE$_\mathrm{h}$, $e_1=0$, and from $n=2$ on the terms alternate in sign, reaching $e_{10}=-148$ mE$_\mathrm{h}$ and growing without limit. Equation \eqref{amp} can still be solved directly.

\section{A chain of six hydrogen molecules}

The chain is linear, with bond length $1.4$ bohr and a gap of $2.5$ bohr between neighbouring molecules, in the 6-31G** basis. The localized orbitals diagonalize the position $z$ along the chain within the occupied space. This is the Boys solution here: the $x$ and $y$ matrices vanish, and the sum of squared diagonal elements of $z$ is largest when its off-diagonal elements are zero. The reference energy is MP2 in this finite basis; correlation beyond MP2 and basis-set incompleteness are left out.

The localized diagonal elements lie between $-0.612$ and $-0.602$ hartree, whereas the canonical energies spread from $-0.717$ to $-0.478$ hartree. That spread is carried largely by the off-diagonal elements, such as $f_{34}=-0.065$ hartree between the central bonds. The two energies are
\begin{align}
E_{\rm diag}&=-169.639\ \text{mE}_\mathrm{h},\qquad
E_{\rm MP2}=-170.336\ \text{mE}_\mathrm{h},\\
E_{\rm diag}-E_{\rm MP2}&=0.697\ \text{mE}_\mathrm{h}=1.83\ \text{kJ/mol},
\end{align}
or $0.41\%$ of $|E_{\rm MP2}|$. Solving \eqref{amp} in the localized orbitals reproduces the canonical MP2 energy. So does solving it after a random rotation of the occupied orbitals, while the diagonal formula then gives $-169.719$ mE$_\mathrm{h}$. The diagonal formula depends on the choice of orbitals, and in this chain localization does not make it more accurate: the random set lies closer to MP2 than the localized one.

The insertion terms account for the difference:
\begin{center}
\begin{tabular}{ccc}
$n$ & $e_n$ (mE$_\mathrm{h}$) & partial sum $-E_{\rm MP2}$ (mE$_\mathrm{h}$)\\
0 & $-169.6395$ & $0.6968$\\
1 & $-0.3699$ & $0.3268$\\
2 & $-0.3199$ & $0.0070$\\
3 & $-0.0043$ & $0.0027$
\end{tabular}
\end{center}
Stopping after one insertion leaves about half of the error; two insertions leave $1\%$ of it. Condition \eqref{criterion} is met comfortably, with $\tilde f_{\max}=-0.504$ and $\varepsilon_{\rm L}=0.175$ hartree.

The first two corrections are similar in size but differ in origin. One insertion changes one occupied index, so it connects $(i,j)$ to $(k,j)$ with $k\ne i$. At least one of these pairs involves two different bonds, and $e_1$ needs an interbond integral. Two insertions can lead from $(i,i)$ through $(i,k)$ to $(i,i)$ or $(k,k)$, using large intrabond integrals at both ends. Restricting both ends to $i=j$ pairs gives $-0.297$ mE$_\mathrm{h}$, or $93\%$ of $e_2$. The two-bond model has this mechanism too: the first correction in \eqref{ratio} is quadratic in $\beta$. There both end points count equally, because the two bonds share one virtual orbital; in the chain the return to $(i,i)$ gives the larger part. Neglecting $f_{ik}$ between neighbouring bonds because interbond pairs correlate weakly would therefore miss a contribution that comes from the strong $i=j$ pairs. The couplings between more distant bonds are much smaller ($f_{35}=0.009$ hartree) and matter little in this chain.

Separating the molecules weakens the coupling. Between gaps of $2.0$ and $4.0$ bohr, $|f_{34}|$ falls from $0.103$ to $0.016$ hartree, a factor of $6.4$, and the error of the diagonal formula falls from $1.99$ to $0.038$ mE$_\mathrm{h}$, a factor of about $52$. The square of $f_{34}$ falls by a factor of $41$, so the error does not simply follow it. In the scan $e_1$, which is linear in the coupling and needs an interbond integral, falls by about $50$, and $e_2$ by about $52$. For well-separated bonds the closed formula becomes a good approximation. For neighbouring bonds the coupling should be kept, for example by solving \eqref{amp} or by summing its insertion series where \eqref{criterion} holds. If the virtual orbitals are localized too by an orthogonal rotation (non-orthogonal virtuals such as projected atomic orbitals bring in overlap matrices as well), the same rotation argument replaces $(\varepsilon_a+\varepsilon_b)t_{ij}^{ab}$ by $\sum_c(f_{ac}t_{ij}^{cb}+f_{bc}t_{ij}^{ac})$, and that coupling must be kept for the same reason.

\section*{Computed results}
\begin{verbatim}
Determinant-space check: 3 H2, STO-3G, gap 2.0 bohr
 order 2, quadratic in interaction: -40.43375 mEh; insertion formula: -40.43375 mEh
 order 3, quadratic in interaction: -0.32873 mEh; insertion formula: -0.32873 mEh
 order 4, quadratic in interaction: -0.24378 mEh; insertion formula: -0.24378 mEh
Two-bond model: alpha=-0.5, beta=-0.1, e_vir=0.2, K=0.1 Eh
 Delta=1.400 Eh; E_diag=-14.2857 mEh; MP2=-14.5833 mEh; ratio=1.02083
Ring model: alpha=-0.5, beta=-0.4, e_vir=0.1, K=0.1 Eh
 highest occupied=-0.100 Eh; top of sign-reversed F=0.300 Eh
 spectral radius=1.3333; MP2=-53.571 mEh
 e_0=-25.000, e_10=-148.270, e_30=-46663.881 mEh
Main chain: 6 H2, RHF/6-31g**, bond 1.4 bohr, gap 2.5 bohr
 basis functions=60; occupied=6; virtual=54
 RHF energy=-6.702178 Eh
 canonical occupied energies (Eh): -0.7173 -0.6899 -0.6462 -0.5901 -0.5293 -0.4778
 localized f_ii (Eh): -0.6021 -0.6117 -0.6115 -0.6115 -0.6117 -0.6021
 central f_34=-0.06522, f_35=0.00935 Eh
 lowest virtual=0.1754 Eh; top of sign-reversed F=-0.5040 Eh; spectral radius=0.1686
 E_diag=-169.6395 mEh; canonical MP2=-170.3363 mEh
 amplitude equations, localized=-170.3363 mEh
 random occupied rotation: solved=-170.3363 mEh; diagonal formula=-169.7187 mEh
 E_diag - MP2=0.6968 mEh = 1.8294 kJ/mol; relative to |MP2|=0.409 %
 n=0: e_n=-169.63949 mEh; partial sum - MP2=0.69677 mEh
 n=1: e_n=-0.36993 mEh; partial sum - MP2=0.32683 mEh
 n=2: e_n=-0.31985 mEh; partial sum - MP2=0.00698 mEh
 n=3: e_n=-0.00427 mEh; partial sum - MP2=0.00271 mEh
 n=4: e_n=-0.00259 mEh; partial sum - MP2=0.00012 mEh
 n=5: e_n=-0.00008 mEh; partial sum - MP2=0.00004 mEh
 n=6: e_n=-0.00003 mEh; partial sum - MP2=0.00000 mEh
 i=j pairs only: e_0=-155.3132, e_1=0.00000, e_2=-0.29669 mEh
Gap scan, same chain (gap bohr; f_34 Eh; energies mEh)
 gap=2.0: f_34=-0.10295; E_diag=-181.0674; MP2=-183.0618; diff=1.9944; e_1=-1.0398; e_2=-0.8930; radius=0.2752
 gap=2.5: f_34=-0.06522; E_diag=-169.6395; MP2=-170.3363; diff=0.6968; e_1=-0.3699; e_2=-0.3199; radius=0.1686
 gap=3.0: f_34=-0.04106; E_diag=-164.0271; MP2=-164.2880; diff=0.2609; e_1=-0.1412; e_2=-0.1190; radius=0.1037
 gap=4.0: f_34=-0.01608; E_diag=-160.2943; MP2=-160.3323; diff=0.0380; e_1=-0.0210; e_2=-0.0171; radius=0.0395
\end{verbatim}
